# The Fermi-Amaldi potential: its tail, its exactness for pairs, its size-consistency failure: a numerical check

```python
# Fermi-Amaldi (FA) correction: E_FA = -U/N, v_FA = -v_H/N (Hartree atomic units).
# U: Hartree energy, v_H: Hartree potential, N: electron number, n: density.
# Results under test:
#   * v_FA is the derivative of E_FA at fixed N and decays as -1/r;
#   * it is exact exchange for two electrons in one doubly occupied orbital;
#   * it is not size consistent, for frozen and for self-consistent densities.
# System: hydrogen chains made of H2 units on the z axis.
# lam is the factor multiplying the Hartree energy in T_s + V_ext + lam*U.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import block_diag
from pyscf import gto, scf, dft, df

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOND = 1.4
BASIS = "aug-cc-pvdz"
H2_Z = np.array([-BOND / 2, BOND / 2])


def h4_z(distance):
    return np.concatenate([H2_Z - distance / 2, H2_Z + distance / 2])


def build(z_values, basis=BASIS):
    atoms = [("H", (0.0, 0.0, float(z))) for z in z_values]
    return gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)


def hartree_energy(mol, dm):
    return 0.5 * np.sum(dm * scf.hf.get_jk(mol, dm)[0])


def hartree_potential(mol, dm, points):
    probes = gto.fakemol_for_charges(np.asarray(points, dtype=float))
    integrals = df.incore.aux_e2(mol, probes, intor="int3c2e")
    return np.einsum("ijp,ij->p", integrals, dm)


def solve_scaled(mol, lam, electrons):
    """Minimize T_s + V_ext + lam*U; fractional electron numbers allowed."""
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.conv_tol = 1e-11
    mf.max_cycle = 150

    def get_veff(mol_=None, dm=None, *args, **kwargs):
        if dm is None:
            dm = mf.make_rdm1()
        return lam * mf.get_j(mol, np.asarray(dm))

    def get_occ(mo_energy=None, mo_coeff=None):
        if mo_energy is None:
            mo_energy = mf.mo_energy
        return np.clip(electrons - 2.0 * np.arange(len(mo_energy)), 0.0, 2.0)

    mf.get_veff = get_veff
    mf.get_occ = get_occ
    energy = mf.kernel()
    assert mf.converged
    return energy, np.asarray(mf.make_rdm1())


def solve_rhf(mol):
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.conv_tol = 1e-11
    energy = mf.kernel()
    assert mf.converged
    return energy, np.asarray(mf.make_rdm1()), mf.mo_coeff


# ---- functional derivative: finite differences against a grid integral ----
mol_s = build(h4_z(4.0), "6-31g")
_, dm_s, orb_s = solve_rhf(mol_s)
overlap_s = mol_s.intor("int1e_ovlp")


def fa_energy_s(dm):
    return -hartree_energy(mol_s, dm) / np.sum(dm * overlap_s)


grid = dft.gen_grid.Grids(mol_s)
grid.level = 3
grid.build()
ao = dft.numint.eval_ao(mol_s, grid.coords)
v_fa_grid = -hartree_potential(mol_s, dm_s, grid.coords) / 4
homo, lumo = orb_s[:, 1], orb_s[:, 2]
add_charge = np.outer(lumo, lumo)
move_charge = add_charge - np.outer(homo, homo)
constant_shift = hartree_energy(mol_s, dm_s) / 4**2
step = 1e-3
derivatives = []
for change, added in ((move_charge, 0.0), (add_charge, 1.0)):
    numeric = (fa_energy_s(dm_s + step * change)
               - fa_energy_s(dm_s - step * change)) / (2 * step)
    delta_n = np.sum((ao @ change) * ao, axis=1)
    from_potential = np.sum(grid.weights * v_fa_grid * delta_n)
    # tolerance: error of the real-space integration grid
    assert abs(numeric - from_potential - added * constant_shift) < 2e-4
    derivatives.append((numeric, from_potential))

# ---- H2: FA is exact exchange for a doubly occupied orbital ----
mol2 = build(H2_Z)
e_rhf2, dm2, orb2 = solve_rhf(mol2)
e_fa2, dm_fa2 = solve_scaled(mol2, 0.5, 2)
u2 = hartree_energy(mol2, dm2)
coul2, exch2 = scf.hf.get_jk(mol2, dm2)
ex2 = -0.25 * np.sum(dm2 * exch2)
assert abs(ex2 + u2 / 2) < 1e-9
assert np.allclose(exch2 @ orb2[:, 0], coul2 @ orb2[:, 0], atol=1e-9)
assert abs(e_fa2 - e_rhf2) < 1e-8

# ---- repulsion from explicit two-electron wavefunctions ----
eri2 = mol2.intor("int2e")
s2 = mol2.intor("int1e_ovlp")
a, b = orb2[:, 0], orb2[:, 1]


def repulsions(psi):
    """True repulsion of psi(r1,r2), and the FA value U/2 of its density."""
    true = np.einsum("ij,ikjl,kl->", psi, eri2, psi, optimize=True)
    dens = psi @ s2 @ psi.T + psi.T @ s2 @ psi
    u = 0.5 * np.einsum("ij,ijkl,kl->", dens, eri2, dens, optimize=True)
    return true, u / 2


def coulomb(p, q, r, s):
    return np.einsum("i,j,k,l,ijkl->", p, q, r, s, eri2, optimize=True)


closed = repulsions(np.outer(a, a))
open_singlet = repulsions((np.outer(a, b) + np.outer(b, a)) / np.sqrt(2))
triplet = repulsions((np.outer(a, b) - np.outer(b, a)) / np.sqrt(2))
spread = (coulomb(a, a, a, a) + coulomb(b, b, b, b)
          - 2 * coulomb(a, a, b, b)) / 4
k_ab = coulomb(a, b, a, b)
assert abs(closed[1] - closed[0]) < 1e-9
assert abs(open_singlet[1] - open_singlet[0] - (spread - k_ab)) < 1e-9
assert abs(triplet[1] - triplet[0] - (spread + k_ab)) < 1e-9
assert abs(open_singlet[1] - open_singlet[0]) > 1e-3
assert abs(triplet[1] - triplet[0]) > 1e-3

# ---- compact H4 chain: tail of the potential, and N = 4 exchange ----
mol4 = build(h4_z(4.0))
e_rhf4, dm_rhf4, _ = solve_rhf(mol4)
ex4 = -0.25 * np.sum(dm_rhf4 * scf.hf.get_jk(mol4, dm_rhf4)[1])
fa4 = -hartree_energy(mol4, dm_rhf4) / 4
assert abs(ex4 - fa4) > 1e-2
_, dm_fa4 = solve_scaled(mol4, 0.75, 4)
radii = np.array([5.0, 10.0, 20.0, 40.0])
v_tail = -hartree_potential(mol4, dm_fa4, [(0, 0, r) for r in radii]) / 4
second = mol4.intor("int1e_rr").reshape(3, 3, mol4.nao, mol4.nao)
theta = np.sum(dm_fa4 * (second[2, 2] - (second[0, 0] + second[1, 1]) / 2))
tail_coefficient = (v_tail[-1] + 1 / radii[-1]) * radii[-1]**3
assert abs(radii[-1] * v_tail[-1] + 1) < 5e-3
# tolerance: next multipole is smaller by (chain length / r)^2
assert abs(tail_coefficient / (-theta / 4) - 1) < 0.03

# ---- frozen fragments at large spacing ----
FAR = 1000.0


def frozen_union(fragments):
    z_all = np.concatenate([z + k * FAR for k, (z, _) in enumerate(fragments)])
    return build(z_all), block_diag(*[d for _, d in fragments])


h2_fragment = (H2_Z, dm2)
h4_fragment = (h4_z(4.0), dm_rhf4)
u4 = hartree_energy(mol4, dm_rhf4)

pair_mol, pair_dm = frozen_union([h2_fragment, h2_fragment])
fa_pair = -hartree_energy(pair_mol, pair_dm) / 4
frozen_error = fa_pair + 2 * u2 / 2 + (2 * 2 / FAR) / 4
assert abs(frozen_error - u2 / 2) < 1e-6

mixed_mol, mixed_dm = frozen_union([h2_fragment, h4_fragment])
fa_mixed = -hartree_energy(mixed_mol, mixed_dm) / 6
mixed_error = fa_mixed + u2 / 2 + u4 / 4 + (2 * 4 / FAR) / 6
assert abs(mixed_error - (4 * u2 / 2 + 2 * u4 / 4) / 6) < 1e-6

triple_mol, triple_dm = frozen_union([h2_fragment] * 3)
fa_triple = -hartree_energy(triple_mol, triple_dm) / 6
fa_triple_limit = fa_triple + 4 * (1 / FAR + 1 / FAR + 0.5 / FAR) / 6
assert abs(fa_triple_limit + u2 / 2) < 1e-6

v_alone = -hartree_potential(mol2, dm2, [(0, 0, 0)])[0] / 2
v_in_pair = -hartree_potential(pair_mol, pair_dm, [(0, 0, 0)])[0] / 4
v_in_pair_limit = v_in_pair + (2 / FAR) / 4
assert abs(v_in_pair_limit - v_alone / 2) < 1e-6

# ---- self-consistent size-consistency error ----
e_scaled2, dm_scaled2 = solve_scaled(mol2, 0.75, 2)
limit_error = 2 * (e_scaled2 - e_fa2)
lower_bound = hartree_energy(mol2, dm_scaled2) / 2
upper_bound = hartree_energy(mol2, dm_fa2) / 2
assert 0 < lower_bound < limit_error < upper_bound

e_less = solve_scaled(mol2, 0.75, 1.9)[0]
e_more = solve_scaled(mol2, 0.75, 2.1)[0]
unequal_cost = e_less + e_more - 2 * e_scaled2
assert unequal_cost > 0

distances = [25.0, 50.0, 100.0, 200.0]
errors = []
for distance in distances:
    e_chain, _ = solve_scaled(build(h4_z(distance)), 0.75, 4)
    errors.append(e_chain - 2 * e_fa2)
    # tolerance: the next multipole term falls as 1/R^3
    assert abs(errors[-1] - (limit_error - 1 / distance)) < 2 / distance**3
rhf_error = solve_rhf(build(h4_z(100.0)))[0] - 2 * e_rhf2
assert abs(rhf_error) < 1e-6

# ---- output ----
print(f"H2 bond length: {BOND:.1f} bohr; basis: {BASIS}")
print("Derivative test, H4 chain, 4 bohr between H2 centres, 6-31G:")
print(f"  moving charge, finite difference: {derivatives[0][0]:.5f} hartree")
print(f"  moving charge, integral of v_FA*dn: {derivatives[0][1]:.5f} hartree")
print(f"  adding charge, finite difference: {derivatives[1][0]:.5f} hartree")
print(f"  adding charge, integral of v_FA*dn: {derivatives[1][1]:.5f} hartree")
print(f"  constant U/N^2: {constant_shift:.5f} hartree")
print("Single H2:")
print(f"  Hartree energy U: {u2:.6f} hartree")
print(f"  exact exchange energy: {ex2:.6f} hartree")
print(f"  FA energy -U/2: {-u2 / 2:.6f} hartree")
print(f"  total energy, Hartree-Fock: {e_rhf2:.6f} hartree")
print(f"  total energy, self-consistent FA: {e_fa2:.6f} hartree")
print("Two-electron repulsion in H2 orbitals a (HOMO), b (LUMO), hartree:")
print(f"  closed singlet aa: true {closed[0]:.5f}, FA {closed[1]:.5f}")
print(f"  open singlet ab: true {open_singlet[0]:.5f}, FA {open_singlet[1]:.5f}")
print(f"  triplet ab: true {triplet[0]:.5f}, FA {triplet[1]:.5f}")
print("H4 chain, 4 bohr between H2 centres:")
print(f"  Hartree energy U (Hartree-Fock density): {u4:.5f} hartree")
print(f"  exact exchange energy: {ex4:.5f} hartree")
print(f"  FA energy -U/4, same density: {fa4:.5f} hartree")
for r, v in zip(radii, v_tail):
    print(f"  r = {r:.0f} bohr on axis: v_FA = {v:.6f} hartree, r*v_FA = {r * v:.5f}")
print(f"  quadrupole moment Theta of n: {theta:.4f} bohr^2")
print(f"  -Theta/N: {-theta / 4:.4f} bohr^2")
print(f"  r^3*(v_FA + 1/r) at r = 40 bohr: {tail_coefficient:.4f} bohr^2")
print("Frozen fragments, 1/R terms removed:")
print(f"  error for H2 + H2: {frozen_error:.6f} hartree")
print(f"  error for H2 + H4: {mixed_error:.6f} hartree")
print(f"  total FA energy of three H2: {fa_triple_limit:.6f} hartree")
print(f"  v_FA at H2 midpoint, alone: {v_alone:.5f} hartree")
print(f"  v_FA at H2 midpoint, distant partner: {v_in_pair_limit:.5f} hartree")
print("Self-consistent H2 + H2:")
print(f"  H2 energy with Hartree factor 3/4: {e_scaled2:.6f} hartree")
print(f"  limiting error Delta: {limit_error:.6f} hartree")
print(f"  limiting error Delta: {limit_error * HARTREE_EV:.3f} eV")
print(f"  lower bound: {lower_bound:.6f} hartree")
print(f"  upper bound: {upper_bound:.6f} hartree")
print(f"  cost of sharing 1.9 + 2.1 electrons: {unequal_cost:.5f} hartree")
for distance, error in zip(distances, errors):
    print(f"  R = {distance:.0f} bohr: error {error:.6f}, "
          f"Delta - 1/R {limit_error - 1 / distance:.6f} hartree")
print(f"  Hartree-Fock interaction energy at R = 100 bohr: {abs(rhf_error):.1e} hartree (size)")
print("success")
```

Output:

```
H2 bond length: 1.4 bohr; basis: aug-cc-pvdz
Derivative test, H4 chain, 4 bohr between H2 centres, 6-31G:
  moving charge, finite difference: 0.09451 hartree
  moving charge, integral of v_FA*dn: 0.09451 hartree
  adding charge, finite difference: -0.13075 hartree
  adding charge, integral of v_FA*dn: -0.35876 hartree
  constant U/N^2: 0.22801 hartree
Single H2:
  Hartree energy U: 1.316015 hartree
  exact exchange energy: -0.658007 hartree
  FA energy -U/2: -0.658007 hartree
  total energy, Hartree-Fock: -1.128788 hartree
  total energy, self-consistent FA: -1.128788 hartree
Two-electron repulsion in H2 orbitals a (HOMO), b (LUMO), hartree:
  closed singlet aa: true 0.65801, FA 0.65801
  open singlet ab: true 0.18425, FA 0.29241
  triplet ab: true 0.17338, FA 0.29241
H4 chain, 4 bohr between H2 centres:
  Hartree energy U (Hartree-Fock density): 3.67164 hartree
  exact exchange energy: -1.33104 hartree
  FA energy -U/4, same density: -0.91791 hartree
  r = 5 bohr on axis: v_FA = -0.240350 hartree, r*v_FA = -1.20175
  r = 10 bohr on axis: v_FA = -0.104450 hartree, r*v_FA = -1.04450
  r = 20 bohr on axis: v_FA = -0.050533 hartree, r*v_FA = -1.01067
  r = 40 bohr on axis: v_FA = -0.025066 hartree, r*v_FA = -1.00264
  quadrupole moment Theta of n: 16.8346 bohr^2
  -Theta/N: -4.2086 bohr^2
  r^3*(v_FA + 1/r) at r = 40 bohr: -4.2229 bohr^2
Frozen fragments, 1/R terms removed:
  error for H2 + H2: 0.658007 hartree
  error for H2 + H4: 0.744642 hartree
  total FA energy of three H2: -0.658007 hartree
  v_FA at H2 midpoint, alone: -0.96955 hartree
  v_FA at H2 midpoint, distant partner: -0.48477 hartree
Self-consistent H2 + H2:
  H2 energy with Hartree factor 3/4: -0.815724 hartree
  limiting error Delta: 0.626128 hartree
  limiting error Delta: 17.038 eV
  lower bound: 0.593167 hartree
  upper bound: 0.658007 hartree
  cost of sharing 1.9 + 2.1 electrons: 0.03163 hartree
  R = 25 bohr: error 0.586081, Delta - 1/R 0.586128 hartree
  R = 50 bohr: error 0.606123, Delta - 1/R 0.606128 hartree
  R = 100 bohr: error 0.616128, Delta - 1/R 0.616128 hartree
  R = 200 bohr: error 0.621128, Delta - 1/R 0.621128 hartree
  Hartree-Fock interaction energy at R = 100 bohr: 1.2e-10 hartree (size)
success
```
